SHAPE AND SECOND-MOMENT TERMS IN COULOMB SUMS: A GUIDED DERIVATION FOR ZINC BLENDE

Cover the text below each "Predict" line, answer it, then read on.

1. PREMISES AND CONVENTIONS

Gaussian units are used until the last section: a charge q gives the potential q/r at distance r. Multiplying by 1/(4πε₀) converts potentials and energies to SI.

A lattice with vectors R and cell volume v carries the same cluster of point charges qⱼ in every cell, at R + rⱼ. The vectors rⱼ are measured from the cell's centre. The cluster obeys:

 Σ qⱼ = 0 (neutral)
 Σ qⱼ rⱼ = p (dipole, possibly non-zero)
 Σ qⱼ xⱼₐ xⱼᵦ = (Q/3) δₐᵦ, with Q = Σ qⱼ rⱼ² (traceless quadrupole equal to zero)

Here xⱼₐ is Cartesian component a of rⱼ. The potential of one cluster is u(r) = Σ qⱼ/|r − rⱼ|.

Two potentials are to be compared at a fixed point r:

 φ_direct(r) = limit of Σ u(r − R) over a growing finite set of cells in vacuum;
 φ_E(r) = the lattice-periodic solution of ∇²φ_E = −4πρ whose average over a cell is zero.

The second is the Ewald potential, with the Fourier term of zero wave vector left out. At the site of an ion, that ion's own q/r is removed from both potentials, which leaves their difference unchanged.

Predict: if p ≠ 0, how fast does u fall off, and what does that do to the sum?

It falls as 1/r². The number of cells in a shell of fixed thickness grows as R², so the sum of absolute values diverges. The order of summation must be stated. For p ≠ 0 the set here is the sphere |R| < K, with K → ∞.

2. TAKING THE DIPOLE OUT

Let W be the Wigner–Seitz cell: the points nearer to the origin than to any other lattice point. Fill W with the uniform polarization P = p/v. Its potential is

 u_W(r) = ∫_W P·(r − y)/|r − y|³ d³y.

This polarized cell has no net charge, and its dipole is Pv = p.

Predict: what are its second moments?

They vanish. A lattice is unchanged by inversion, so W is too. The charge of the polarized cell is a surface density P·n, where n is the outward normal. This density changes sign under inversion, while the product of two coordinates does not, so contributions from opposite points cancel.

Now split u = u_W + w. The part w is the potential of a bounded charge distribution with zero charge, zero dipole and the second moments (Q/3)δₐᵦ. By the multipole expansion, the isotropic second moments contribute (Q/6)∇²(1/r) = 0 outside the charges. Hence w falls at least as fast as 1/r⁴, and its gradient at least as fast as 1/r⁵.

Consequently ψ(r) = Σ w(r − R) over all R converges absolutely. Its value does not depend on the order or the shape of the summation.

3. THE REMAINDER IS φ_E PLUS A CONSTANT

Predict: which charges does ψ belong to, once all cells are present?

To the ions alone. The polarized cells fill space, and the surface charges of two neighbours cancel on their common face. In any bounded region all but finitely many terms of the sum are harmonic and converge uniformly, so ∇²ψ = −4πρ.

The difference ψ − φ_E is therefore harmonic everywhere. It is also periodic and hence bounded. By Liouville's theorem a bounded harmonic function on all space is constant:

 ψ(r) = φ_E(r) + C.

Since φ_E averages to zero, C is the cell average of ψ.

4. THE CONSTANT FROM THE SECOND MOMENT

Integrating the sum of all shifted copies of w over one cell is the same as integrating a single w over all space:

 C = (1/v) ∫ w d³r.

The 1/r⁴ decay makes this integral absolutely convergent.

Predict: which simple function turns this integral into a moment of the charge?

The function r², because ∇²r² = 6. Green's identity in a ball of radius L gives

 6 ∫ w d³r = ∫ r² ∇²w d³r + ∮ (2L w − L² ∂w/∂r) dS.

The surface has area 4πL². Both terms in the bracket fall at least as fast as 1/L³, so the surface integral vanishes as L → ∞. In the volume term ∇²w is −4π times the charge density of w. The r² moment of that charge is Q, because the polarized cell adds nothing. Thus

 ∫ w d³r = −2πQ/3 and C = −2πQ/(3v).

A quick check of the sign: put q at the centre of a shell of radius s that carries −q. Then w = q/r − q/s inside and zero outside, and ∫ w d³r = 4πq(s²/2 − s²/3) = 2πqs²/3. Here Q = −qs², so the formula gives the same value.

5. THE POLARIZED BODY

There remains the sum of u_W(r − R) over |R| < K. It is the potential of one uniformly polarized body B, made of the Wigner–Seitz cells of the set.

First replace B by the ideal ball |y| < K. The integral of (r − y)/|r − y|³ over the ball is the electric field of unit charge density, which by Gauss's law is (4π/3)r inside. The polarized ball therefore has the potential (4π/3) P·r.

Predict: does the ragged surface of B matter?

No, and inversion symmetry is the reason. Let c be the largest distance from the centre of W to its boundary. B and the ball differ only between the radii K − c and K + c, in a volume that grows as K². Both bodies are unchanged by inversion, so the points y and −y can be paired. With g(x) = P·x/|x|³, which is odd, a pair contributes

 g(r − y) + g(r + y) = g(y + r) − g(y − r).

At fixed r this is of order 1/K³. Multiplied by the volume, it gives a difference of order 1/K, which vanishes.

6. THE RESULT

Adding the parts gives, for spherical summation in vacuum,

 φ_direct(r) = φ_E(r) + (4π/3v) p·r − (2π/3v) Σ qⱼ rⱼ².

If p = 0, then u_W = 0 and section 5 is not needed. For any growing set that finally includes every cell,

 φ_direct(r) = φ_E(r) − (2π/3v) Σ qⱼ rⱼ².

Define the energy of the central cell as U = ½ Σ qⱼ φ(rⱼ).

Predict: which of the two corrections survives in U?

The constant is multiplied by Σ qⱼ = 0 and drops out. The linear term gives ½ (4π/3v) p·Σ qⱼ rⱼ, so

 U_sphere = U_E + 2πp²/(3v).

A cell at another fixed lattice vector R₀ sees the additional constant (4π/3v) p·R₀, which drops out in the same way. The energy per cell is thus the same at every fixed position as K → ∞.

7. A FORMULA FOR φ_E AT AN ION

Start from 1/r = (2/√π) ∫₀^∞ exp(−t²r²) dt. At fixed t, the charge-weighted sum of Gaussians over the crystal is periodic. With ρ_G = Σ qⱼ exp(−iG·rⱼ), its Fourier coefficient at reciprocal vector G is

 (ρ_G/v) (π^(3/2)/t³) exp(−G²/4t²).

Neutrality removes the coefficient at G = 0. For G ≠ 0, put w = 1/t, where w is now an integration variable. The t integral with its prefactor becomes 2π ∫₀^∞ w exp(−G²w²/4) dw = 4π/G². The result 4πρ_G/(vG²) is the coefficient required by ∇²φ_E = −4πρ, so the Gaussian integral yields φ_E. The ion's own term is a 1 in the integrand, to be removed.

Define three sums over all integers n:

 A(t) = Σ exp(−n²t²)
 B(t) = Σ (−1)ⁿ exp(−n²t²)
 D(t) = Σ exp(−(n + ½)²t²)

Zinc blende with cube edge a has +q on a face-centred cubic lattice and −q on the same lattice shifted by d = (a/4)(1, 1, 1). In units of a/2 the lattice points are integer triples with an even sum.

Predict: how can the even triples be selected without losing the product form?

Insert the factor ½[1 + (−1)^(n₁+n₂+n₃)]. The positive ions then give ½(A³ + B³). For the negative ions the alternating part vanishes, because n and −1 − n have the same Gaussian and opposite signs; ½D³ remains. Hence

 φ_E(+) = −μ q/a, μ = (4/√π) ∫₀^∞ [1 − ½(A³ + B³ − D³)] dt = 3.7829.

For the CsCl structure, with lengths in units of its own edge a, the same steps give

 φ_E(+) = −κ q/a, κ = (2/√π) ∫₀^∞ [1 − A³ + D³] dt = 2.0354.

8. EVJEN CUBES OF THE CsCl STRUCTURE

An Evjen cube counts ions on its faces, edges and corners with weights ½, ¼ and ⅛. It can be built from small cubes with one ion at the centre and eight eighths of the opposite ion at the corners. These cells have p = 0 and isotropic second moments, and v = a³.

Predict: do the two choices of central ion give the same limit at a positive ion?

They do not. With +q at the centre, Q = −3qa²/4 and the shift is +πq/(2a). With −q at the centre, both signs reverse. Written as −X q/d₁, with nearest-neighbour distance d₁ = √3a/2, the potential at a positive ion tends to

 X = 0.402 for cubes ending in negative ions,
 X = 3.12 for cubes ending in positive ions.

The shifts are opposite, so the mean of the two limits is the Ewald value, X = 1.7627.

9. TWO CELLS FOR ZINC BLENDE

The dipolar primitive cell. Take v = a³/4 and put the cell centre at the midpoint of a bond, with Zn (+q) at −d/2 and S (−q) at +d/2. Then p = −qd and p² = 3q²a²/16. The second moments are qdₐdᵦ/4 − qdₐdᵦ/4 = 0, so the premise of section 1 holds and Q = 0.

Predict: what does a spherical sum add at each ion, and what does it add to the energy?

The linear term (4π/3v) p·r gives +πq/(2a) at Zn and −πq/(2a) at S. The energy per cell rises by

 2πp²/(3v) = πq²/(2a).

The tetrahedral cell. Put Zn at the centre and a quarter of −q on each of its four S neighbours. Shared quarters add up to whole ions inside the crystal. The four bond vectors sum to zero, so p = 0. Their second moments are isotropic, with Q = −3qa²/16. The shift −2πQ/(3v) equals +πq/(2a) at both ions, and the energy per cell remains U_E.

Inversion through the bond midpoint exchanges the two kinds of ion, so φ_E(S) = −φ_E(Zn) = +μ q/a. The limits, in units of q/a, are:

 Potential | at Zn | at S
 Ewald | −3.78 | 3.78
 Sphere of dipolar cells | −2.21 | 2.21
 Tetrahedral cells | −2.21 | 5.35

The two direct sums agree at Zn and differ at S.

10. NUMERICAL ILLUSTRATION: A MODEL ZnS CRYSTAL

Take a point-charge model of ZnS in the zinc blende structure, with an assumed cube edge a = 5.4 Å and assumed ionic charges of ±2 elementary charges. The energies below belong to this model.

The dipole of the primitive cell is p = q√3a/4 = 22.5 debye, and its volume is v = a³/4 = 39.4 Å³.

Ewald energy. From section 9, U_E = ½[qφ_E(Zn) − qφ_E(S)] = −μq²/a. In SI units this is −μq²/(4πε₀a) = −40.4 eV per cell.

Shape energy. In SI units 2πp²/(3v) becomes p²/(6ε₀v) = 16.8 eV per cell.

Predict: is the spherical sum more or less strongly bound than the Ewald value?

Less strongly, since the shape energy is positive:

 U_sphere = −40.4 + 16.8 = −23.6 eV per cell.

A direct count tests this limit. Keep the 429 primitive cells whose lattice vectors are shorter than 2.96 a, and add the Coulomb terms one by one. This finite set is also reversed in sign by inversion through the central bond midpoint, so the central cell's energy is qφ(Zn). The sum gives −23.6 eV, which agrees with U_sphere to better than 1 percent.

Using the same lattice vectors with tetrahedral cells, the direct sum at the S ion is 5.35 q/a. This agrees to better than 1 percent with the limit 5.35 q/a in the table. Thus the dipolar cells shift the energy by 2πp²/(3v), while the tetrahedral cells shift the potential by −2πQ/(3v) and leave the energy at its Ewald value.